# Copper removal intervals over pad life: what coverage is left when the errors grow?

**Question.** A virtual metrology model predicts the copper thickness removed from each wafer in a CMP step. The model is fitted and stays fixed. Its score on a wafer is the absolute difference between measured and predicted removal. I put an interval around each prediction by weighted split conformal prediction, using the scores of the last 199 wafers on the same pad. A wafer $k$ places before the new one has raw weight $\rho^k$ with $\rho=$ 0.98, and the new wafer has raw weight 1. The nominal miss rate is $\alpha=$ 0.1.

The scores grow as the pad ages. From 80 other pads I have one score per pad at each of five pad ages. The averages below are made up for this exercise and rounded to 0.1 nm.

| Pad age (wafers) | Mean score (nm) |
|---:|---:|
| 100 | 7.4 |
| 250 | 8.3 |
| 400 | 12.3 |
| 550 | 14.0 |
| 700 | 18.8 |

I assume independent, exponentially distributed scores with mean $b(m)=B\,e^{gm}$ at pad age $m$, on these pads and on the current one. What are $B$ and $g$, how uncertain are they, and what coverage can I claim for wafer 600 of the current pad? Can I get back to 0.90?

---

**Answer.** The table gives $g$, and $g$ alone fixes the coverage loss in your model. The steps are a coverage bound, the loss as a function of $g$, the fit, and the transfer of its error to the coverage.

## 1. The coverage bound

Number the wafers by lag: $R_0$ is the new score and $R_1,\dots,R_n$ are the calibration scores. Let the raw weights be preset, with $w_0=1$ and $0\le w_k\le 1$, and normalise them with the new wafer included:

$$p_k=\frac{w_k}{\sum_{j=0}^{n}w_j}.$$

For a weighted set of scores, let the quantile be the smallest value with a mass of at least $1-\alpha$ at or below it. The interval is the prediction $\pm\hat q$, where $\hat q$ is the quantile with mass $p_k$ at each $R_k$, $k\ge1$, and mass $p_0$ at $+\infty$. A miss means $R_0>\hat q$.

Let $R^{(k)}$ be the score vector with entries $0$ and $k$ swapped, and let $q(R)$ be the quantile with mass $p_j$ at entry $j$ of $R$, now including entry 0. Define

$$\mathrm{TV}_k=\sup_A\left|P(R\in A)-P(R^{(k)}\in A)\right| .$$

**Swapping does not raise the quantile above $\hat q$.** In $R^{(k)}$ the value $R_k$ carries mass $p_0$ and $R_0$ carries $p_k$. Since $p_k\le p_0$, we can leave $p_k$ at $R_k$ and move the remaining $p_0-p_k$, together with the mass at $R_0$, up to $+\infty$. This produces the masses that define $\hat q$. Mass has moved upwards, so $q(R^{(k)})\le\hat q$. For $k=0$ the same follows by moving the mass at $R_0$ to $+\infty$.

**A miss is therefore an exceedance in every swapped vector.** Entry $k$ of $R^{(k)}$ is $R_0$. If $A_k$ is the set of vectors whose entry $k$ exceeds their own quantile $q$, a miss implies $R^{(k)}\in A_k$. Hence, for each $k$,

$$P(\text{miss})\le P(R^{(k)}\in A_k)\le P(R\in A_k)+\mathrm{TV}_k .$$

**Average over $k$ with the weights $p_k$.** The sum $\sum_k p_k\,\mathbf 1[R\in A_k]$ is the mass strictly above the quantile, which is at most $\alpha$. With $\mathrm{TV}_0=0$ this gives

$$P(\text{covered})\ \ge\ 1-\alpha-L,\qquad L=\sum_{k=1}^{n}p_k\,\mathrm{TV}_k .$$

If the scores are exchangeable, every $\mathrm{TV}_k$ vanishes and the bound is $1-\alpha$.

The premise $w_k\le w_0$ is needed. Take two exchangeable continuous scores, normalised weights $9/10$ for the old wafer and $1/10$ for the new one, and $\alpha=1/10$. Then $\hat q=R_1$, and the coverage is $1/2$ instead of $9/10$.

## 2. The loss in your drift model

Let $b_k$ be the mean score at lag $k$. By independence, the entries not swapped drop out of $\mathrm{TV}_k$. What remains is a comparison of two joint densities for $(x,y)$, the entries at lags $k$ and $0$:

$$\frac{e^{-x/b_k-y/b_0}}{b_kb_0}\quad\text{and}\quad\frac{e^{-x/b_0-y/b_k}}{b_kb_0}.$$

For $b_k<b_0$ the first density is larger precisely where $x<y$. That region has probability $b_0/(b_0+b_k)$ under the first law and $b_k/(b_0+b_k)$ under the second. The total variation is the difference:

$$\mathrm{TV}_k=\frac{b_0-b_k}{b_0+b_k}=\frac{1-e^{-gk}}{1+e^{-gk}}=\tanh\frac{gk}{2}.$$

Both $B$ and the pad age have cancelled. For $g\ge0$,

$$L(g)=\sum_{k=1}^{n}p_k\tanh\frac{gk}{2}.$$

One calibration wafer with $w_1=1$ and $\alpha=1/2$ tests the factor. There $\hat q=R_1$, so the coverage is $P(R_0\le R_1)=b_1/(b_0+b_1)$. The bound gives

$$\frac12-\frac12\,\frac{b_0-b_1}{b_0+b_1}=\frac{b_1}{b_0+b_1},$$

the same value. The bound is attained in this case.

## 3. Inferring $g$ and $B$

Let $\bar R_j$ be the mean of $N=$ 80 scores at age $m_j$. A sum of independent exponential variables with a common mean is gamma distributed, so

$$E\ln\bar R_j=\ln B+gm_j+\psi(N)-\ln N,\qquad \operatorname{Var}\ln\bar R_j=\psi_1(N),$$

with the digamma function $\psi$ and the trigamma function $\psi_1=\psi'$. The variance is the same at all five ages, so unweighted least squares on the logarithms is appropriate. With $y_j=\ln(\bar R_j/\text{nm})$, averages $\bar m,\bar y$ and $S=\sum_j(m_j-\bar m)^2$,

$$\hat g=\frac1S\sum_j(m_j-\bar m)\,y_j,\qquad \ln\frac{\hat B}{\text{nm}}=\bar y-\hat g\bar m+\ln N-\psi(N).$$

The offset $\psi(N)-\ln N$ is common to all ages. It cancels in $\hat g$ and is removed explicitly in $\ln\hat B$.

The errors of the $y_j$ are independent with variance $\psi_1(N)$. Inserting them in these linear formulas gives

$$\sigma_g=\sqrt{\frac{\psi_1(N)}{S}},\qquad \sigma_{\ln B}=\sqrt{\psi_1(N)\left(\frac15+\frac{\bar m^2}{S}\right)} .$$

Your table yields:

- $\hat g=$ 0.00159 per wafer, with $\sigma_g=$ 2.4 × 10⁻⁴ per wafer
- $\hat B=$ 6.11 nm, with a standard error of 0.65 nm to first order

**Rounding.** Each printed mean is within $h=$ 0.05 nm of the unrounded one. Its logarithm is therefore off by at most $-\ln(1-h/\bar R_j)$, with the printed value inserted, and the slope by at most

$$r_g=\frac1S\sum_j|m_j-\bar m|\left[-\ln\left(1-\frac{h}{\bar R_j}\right)\right].$$

This is 1.9 × 10⁻⁵ per wafer, less than a tenth of $\sigma_g$.

**Fit check.** The squared residuals of the five logarithms, summed and divided by $\psi_1(N)$, give 1.2. Two parameters were fitted to five points, so the model's expectation is 3. The scatter does not exceed that expectation.

## 4. From the error in $g$ to the error in coverage

Differentiating the loss gives

$$L'(g)=\frac12\sum_{k=1}^{n}p_k\,k\,\operatorname{sech}^2\frac{gk}{2},\qquad \sigma_L\simeq L'(\hat g)\,\sigma_g ,$$

where the second relation is first order in the error of $\hat g$. For comparison, the table includes equal weights on the same 199 wafers.

| Weights | $L(\hat g)$ | $\sigma_L$ | Coverage floor $1-\alpha-L(\hat g)$ |
|---|---:|---:|---:|
| $\rho^k$ | 0.0361 | 0.0053 | 0.864 |
| equal | 0.0789 | 0.0116 | 0.821 |

So at the fitted drift you can claim a coverage of at least 0.864 for wafer 600. Its calibration wafers lie within the age range of your table. The floor is a lower bound, and the coverage itself may be higher.

A smaller case shows the difference. Take nine equally weighted calibration wafers at lags of 20, twice that, and so on, with $\alpha=1/10$. Then $\hat q$ is the largest calibration score. Conditioning on $u=R_0/b_0$ gives

$$P(\text{covered})=1-\int_0^\infty e^{-u}\prod_{j=1}^{9}\left(1-e^{-u\,e^{g\ell j}}\right)du,$$

where $\ell$ is the lag step. At $g=\hat g$ this is 0.868, between the floor of 0.829 and the nominal $9/10$.

## 5. Getting back to the target

The loss does not depend on $\alpha$, so you can run the procedure at a smaller nominal miss rate $\alpha'$. To allow for the error in $\hat g$, choose the margin $\delta=2\sigma_g+r_g$. Since $\tanh$ is increasing and concave for positive arguments, every drift $0\le g\le\hat g+\delta$ satisfies

$$L(g)\le L(\hat g+\delta)\le L(\hat g)+L'(\hat g)\,\delta .$$

Therefore

$$\alpha'=\alpha-L(\hat g)-L'(\hat g)\,\delta$$

guarantees a coverage of at least $1-\alpha$ throughout that range of drifts. The table comes from other pads, whose scores are independent of those on the current pad, so $\alpha'$ is fixed before the calibration scores are seen.

With your geometric weights, $\alpha'=$ 0.0528. The interval is finite if the mass at $+\infty$ satisfies $p_0\le\alpha'$. Here $p_0=$ 0.0204, so the condition holds. With equal weights, the same margin gives a loss bound of 0.1030, which exceeds $\alpha$ and leaves no positive $\alpha'$.

**Result:** keep the weights $\rho^k$ and set the nominal miss rate to 0.0528. Under your assumptions of independent exponential scores and exponential growth of their mean, the coverage for wafer 600 is then at least 0.90 for every non-negative drift up to 0.00208 per wafer.